\section*{Mobility of a two-dimensional electron gas limited by remote delta doping}

\section*{Setting}

A thin layer of electrons lies in the plane $z=0$. It has density $n$ per area, isotropic in-plane mass $m$ and one occupied subband. The total degeneracy $g$ is the number of spin states times the number of valleys. At distance $d$, the setback, lies a parallel sheet of $N_i$ ions per area, each of charge $+e$. The permittivity $\varepsilon$ is the same everywhere, and SI equations are used. The temperature is low enough for a sharp Fermi circle, with
\begin{equation}
n=\frac{g\,\pi k_F^2}{(2\pi)^2},\qquad k_F=\sqrt{\frac{4\pi n}{g}},\qquad E_F=\frac{\hbar^2k_F^2}{2m}.
\end{equation}
Scattering between valleys is neglected. The questions are how the ions limit the mobility $\mu$, and how $\mu$ depends on $d$ when $n$ and $N_i$ are held fixed.

\section*{(a) The screened potential of one ion}

\textit{Find the Fourier component $V(q)$ of the potential energy that one ion produces in the electron layer, with linear static screening, for $q\le 2k_F$.}

\medskip
\textbf{Solution.} For in-plane wavevector $q$, Poisson's equation for an ion at height $z_0$ reads
\begin{equation}
\phi''-q^2\phi=-\frac{e}{\varepsilon}\,\delta(z-z_0).
\end{equation}
The decaying solution is $\phi=Ce^{-q|z-z_0|}$. Its slope jumps by $-2qC$, which must equal $-e/\varepsilon$, so $C=e/(2\varepsilon q)$. An electron has charge $-e$, and its bare potential energy in the layer is
\begin{equation}
v(q)=-\frac{e^2}{2\varepsilon q}\,e^{-qd}.
\end{equation}

The electrons respond to the total potential energy $V$ with a density change $\delta n=-\Pi V$. This change repels other electrons and adds $e^2\delta n/(2\varepsilon q)$ to the potential energy. Hence
\begin{equation}
V=v-\frac{e^2\Pi}{2\varepsilon q}V
\quad\Rightarrow\quad
V=-\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+e^2\Pi/(2\varepsilon)} .
\label{eq:V}
\end{equation}

First-order perturbation theory gives
\begin{equation}
\Pi(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\end{equation}
The substitution $\mathbf k\to-\mathbf k-\mathbf q$ turns the second term into a copy of the first. Take $\mathbf q$ along $x$, so that $E_{\mathbf k+\mathbf q}-E_{\mathbf k}=(\hbar^2q/m)(k_x+q/2)$. The $k_y$ integral over the Fermi disc gives $2\sqrt{k_F^2-k_x^2}$, and with $a=q/2$
\begin{equation}
\Pi=\frac{2g}{4\pi^2}\,\frac{m}{\hbar^2q}\,2I,\qquad
I=\mathrm{P}\!\!\int_{-k_F}^{k_F}\!\frac{\sqrt{k_F^2-x^2}}{x+a}\,dx ,
\end{equation}
where P denotes the principal value. Write the root as $(k_F^2-x^2)/\sqrt{k_F^2-x^2}$ and use $k_F^2-x^2=(k_F^2-a^2)-(x-a)(x+a)$:
\begin{equation}
I=(k_F^2-a^2)J-\int_{-k_F}^{k_F}\!\frac{x-a}{\sqrt{k_F^2-x^2}}\,dx=(k_F^2-a^2)J+\pi a .
\end{equation}
Here $J=\mathrm P\!\int dx/[(x+a)\sqrt{k_F^2-x^2}]$. Put $x=k_F\cos\alpha$, $t=\tan(\alpha/2)$, $c=a/k_F<1$ and $b^2=(1+c)/(1-c)$. Then
\begin{equation}
J=\frac{2}{k_F(1-c)}\,\mathrm P\!\!\int_0^\infty\!\frac{dt}{b^2-t^2}
=\frac{1}{k_F(1-c)b}\left[\ln\left|\frac{b+t}{b-t}\right|\right]_0^\infty=0 ,
\end{equation}
because the logarithm vanishes at both ends and its values on the two sides of $t=b$ cancel in the principal value. So $I=\pi q/2$, and
\begin{equation}
\Pi=\frac{gm}{2\pi\hbar^2}\equiv D ,\qquad q\le2k_F .
\end{equation}
This is the density of states. With the screening wavevector $q_s$,
\begin{equation}
|V(q)|=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s},\qquad q_s=\frac{e^2D}{2\varepsilon}.
\label{eq:Vs}
\end{equation}
Elastic scattering on the Fermi circle involves no $q$ above $2k_F$, so this form covers every collision needed below.

\section*{(b) From one ion to the mobility}

\textit{The ions sit at independent random positions and scatter weakly. Find the relaxation time $\tau$ in $\mu=e\tau/m$ as an integral over the scattering angle $\theta$.}

\medskip
\textbf{Solution.} In an area $A$ with $N=N_iA$ ions at positions $\mathbf R_j$, the matrix element is $M=A^{-1}V(q)\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. In the average of the squared sum, the $N$ diagonal terms give $N$. The cross terms vanish for $q\neq0$, since each independent phase averages to zero. Thus $\langle|M|^2\rangle=N_i|V|^2/A$. If the positions are correlated, this is multiplied by their structure factor; a factor below one at small $q$ raises the mobility.

The golden rule gives the transition rate
\begin{equation}
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\,\frac{N_i}{A}\,|V(|\mathbf k-\mathbf k'|)|^2\,\delta(E_{\mathbf k}-E_{\mathbf k'}) .
\end{equation}
Let a weak field $\mathcal E$ point along $x$ and write $f=f_0+f_1$. For elastic scattering the exclusion factors cancel, and the steady Boltzmann equation is
\begin{equation}
-e\mathcal E\,v_x\frac{\partial f_0}{\partial E}=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[f_1(\mathbf k)-f_1(\mathbf k')] .
\end{equation}
Try $f_1=e\mathcal E\tau v_x\,\partial f_0/\partial E$. The equation becomes $v_x/\tau=\sum W(v_x-v_x')$. If $\mathbf k$ makes the angle $\varphi$ with $x$, then $v_x'=v(\cos\varphi\cos\theta-\sin\varphi\sin\theta)$. The second term drops out because $W$ is even in $\theta$, so the trial solution works with
\begin{equation}
\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).
\end{equation}
The sum is $A\int k'dk'd\theta/(2\pi)^2$, and the energy delta function turns $k'dk'$ into $m/\hbar^2$:
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}N_i\frac{m}{4\pi^2\hbar^2}\int_0^{2\pi}\!|V|^2(1-\cos\theta)\,d\theta
=\frac{N_im}{\pi\hbar^3}\int_0^{\pi}\!|V|^2(1-\cos\theta)\,d\theta .
\label{eq:angle}
\end{equation}
The current density is $-e$ times the sum of $v_xf_1$. Since $v_x^2$ averages to $v_F^2/2$ on the circle, it equals $e^2\tau\mathcal E\,Dv_F^2/2$. With $v_F^2/2=E_F/m$ and $n=DE_F$ this is $ne^2\tau\mathcal E/m$, which confirms $\mu=e\tau/m$.

\section*{(c) The limit of large setback}

\textit{Find the leading mobility at large $d$. Is $k_Fd\gg1$ a sufficient condition?}

\medskip
\textbf{Solution.} On the Fermi circle $q=2k_F\sin(\theta/2)$, so
\begin{equation}
1-\cos\theta=\frac{q^2}{2k_F^2},\qquad d\theta=\frac{dq}{k_F\sqrt{1-(q/2k_F)^2}},
\end{equation}
and (\ref{eq:angle}) becomes
\begin{equation}
\frac1\tau=\frac{N_im}{2\pi\hbar^3k_F^3}\int_0^{2k_F}\!\frac{|V(q)|^2\,q^2\,dq}{\sqrt{1-(q/2k_F)^2}} .
\label{eq:q}
\end{equation}
The factor $e^{-2qd}$ in $|V|^2$ confines $q$ to a range of order $1/d$. Two simplifications follow, each with its own condition:
\begin{itemize}
\item If $k_Fd\gg1$, the square root tends to one and the upper limit may be moved to infinity.
\item If $q_sd\gg1$, then $q\ll q_s$ in the range that counts, and $|V|\to e^{-qd}e^2/(2\varepsilon q_s)=e^{-qd}/D$.
\end{itemize}
With both conditions,
\begin{equation}
\frac1\tau=\frac{N_im}{2\pi\hbar^3k_F^3D^2}\int_0^\infty\!q^2e^{-2qd}dq
=\frac{N_im}{2\pi\hbar^3k_F^3}\,\frac{4\pi^2\hbar^4}{g^2m^2}\,\frac{1}{4d^3}
=\frac{\pi\hbar N_i}{2g^2m\,k_F^3d^3},
\end{equation}
where the integral is $2/(2d)^3=1/(4d^3)$. Therefore
\begin{equation}
\boxed{\;\mu=\frac{2g^2e}{\pi\hbar}\,\frac{(k_Fd)^3}{N_i}\qquad(k_Fd\gg1,\ q_sd\gg1)\;}
\label{eq:mu}
\end{equation}
Two powers of $d$ come from the small momentum loss, $1-\cos\theta\propto q^2$, and one from the width of the allowed range of $q$. The permittivity has cancelled because strong screening fixes the potential through the density of states. The mass cancels between $D^2$, the final density of states and $\mu=e\tau/m$.

The condition $k_Fd\gg1$ alone is not sufficient. Suppose $k_Fd\gg1$ but $q_sd\ll1$, which requires $k_F\gg q_s$. Over most of the range $q\sim1/d$ the screening is then ineffective, $q^2/(q+q_s)^2\to1$, and the integral in (\ref{eq:q}) tends to $(e^2/2\varepsilon)^2/(2d)$. So
\begin{equation}
\frac1\tau=\frac{N_im\,e^4}{16\pi\varepsilon^2\hbar^3k_F^3\,d},\qquad
\mu=\frac{16\pi\varepsilon^2\hbar^3k_F^3}{N_im^2e^3}\,d .
\end{equation}
The bare potential grows as $1/q$ at small $q$. This cancels the two powers from the momentum loss, and the mobility rises linearly. Numerical integration of (\ref{eq:q}) at $k_Fd=100$, $q_sd=10^{-5}$ gives a local exponent $d\ln\mu/d\ln d=1.000$. The approach to this limit is slow: at the same $k_Fd$ the exponent is 1.09 for $q_sd=0.01$ and 1.38 for $q_sd=0.1$. In the silicon layer of part (e), $q_s\approx13.5\,k_F$, so this regime does not occur there and $k_Fd\gg1$ is the stricter condition.

\section*{(d) Corrections and validity}

\textit{Find the rate to relative order $1/d^2$. Then find the single-particle lifetime and the rms potential at large $d$, and say what they imply for the method.}

\medskip
\textbf{Solution.} Expand the two slowly varying factors in (\ref{eq:q}):
\begin{equation}
\frac{1}{(q+q_s)^2}=\frac1{q_s^2}\Big(1-\frac{2q}{q_s}+\frac{3q^2}{q_s^2}-\dots\Big),\qquad
\frac{1}{\sqrt{1-(q/2k_F)^2}}=1+\frac{q^2}{8k_F^2}+\dots
\end{equation}
With the weight $q^2e^{-2qd}$, the averages are $\langle q\rangle=3/(2d)$ and $\langle q^2\rangle=3/d^2$. The leading rate is therefore multiplied by
\begin{equation}
1-\frac{3}{q_sd}+\frac{9}{(q_sd)^2}+\frac{3}{8(k_Fd)^2}+\dots
\label{eq:corr}
\end{equation}
The first correction raises the mobility, because the potential at finite $q$ is weaker than its $q\to0$ form. The last one lowers it.

The single-particle (quantum) lifetime $\tau_q$ counts all collisions equally, so $1-\cos\theta$ is replaced by 1:
\begin{equation}
\frac1{\tau_q}\to\frac{N_im}{\pi\hbar^3k_FD^2}\int_0^\infty\!e^{-2qd}dq=\frac{N_im}{2\pi\hbar^3k_FD^2d},
\qquad \frac{\tau}{\tau_q}\to(2k_Fd)^2 .
\end{equation}
Typical deflections are of order $1/(2k_Fd)$, and many are needed to turn an electron round.

The mean square potential energy in the layer is
\begin{equation}
\langle\delta V^2\rangle=N_i\!\int\!\frac{d^2q}{(2\pi)^2}|V|^2\to\frac{N_i}{2\pi D^2}\int_0^\infty\!qe^{-2qd}dq=\frac{N_i}{8\pi D^2d^2}.
\end{equation}
Linear screening requires a small relative density change, $\delta n/n=D\,\delta V/(DE_F)=\delta V/E_F\ll1$. The potential varies over lengths of order $d$, so the golden-rule value of $\tau_q$ requires the phase collected over one such length, $\delta V\,d/(\hbar v_F)=(\delta V/E_F)\,k_Fd/2$, to be small as well. The transport rate is more robust. At $k_Fd\gg1$ and for a given potential $V(q)$, (\ref{eq:q}) contains $\hbar$ only through the momentum $\hbar k_F$ and describes classical diffusion of the direction of motion, for which $\delta V/E_F\ll1$ is the condition. Classical trajectories among random screened ions reproduce the leading rate within about 2\% at $\delta V/E_F=0.13$. At 0.26 they stay within roughly 10\% of it, with a deviation that also depends on the number of ions per area $d^2$.

\section*{(e) A strained-silicon well}

\textit{Evaluate the result for an electron layer in strained Si between SiGe barriers, with $g=4$ (two spins, two valleys), $m=0.19\,m_0$, relative permittivity 12, $n=N_i=2.5\times10^{11}\ \mathrm{cm^{-2}}$, $d=30$ nm from the sheet to the centre of a 10 nm well, and $T=0.3$ K. These are rough typical values.}

\medskip
\textbf{Solution.} With $n=2.5\times10^{-3}\ \mathrm{nm^{-2}}$, $k_F=\sqrt{\pi n}=0.0886\ \mathrm{nm^{-1}}$ and $k_Fd=2.66$. The Fermi energy is 1.57 meV, or 18 K. The density of states is $1.59\ \mathrm{eV^{-1}nm^{-2}}$, which gives $q_s=1.20\ \mathrm{nm^{-1}}$ and $q_sd=36$. Screening is strong, while $k_Fd$ is only moderately large. Since $e/(\hbar N_i)=0.608\ \mathrm{m^2/Vs}$, (\ref{eq:mu}) gives
\begin{equation}
\mu=\frac{32}{\pi}\,(2.66)^3\times0.608\ \mathrm{m^2/Vs}\approx116\ \mathrm{m^2/Vs}=1.16\times10^6\ \mathrm{cm^2/Vs}.
\end{equation}
Numerical integration of (\ref{eq:q}) gives $1.18\times10^6\ \mathrm{cm^2/Vs}$. At other setbacks, with $n$ and $N_i$ fixed:

\begin{center}
\begin{tabular}{cccc}
$d$ (nm) & $k_Fd$ & $\mu$ from (\ref{eq:q}) (cm$^2$/Vs) & ratio to (\ref{eq:mu})\\
10 & 0.89 & $4.7\times10^4$ & 1.09\\
20 & 1.77 & $3.3\times10^5$ & 0.97\\
30 & 2.66 & $1.18\times10^6$ & 1.02\\
50 & 4.43 & $5.5\times10^6$ & 1.03\\
100 & 8.86 & $4.4\times10^7$ & 1.02\\
300 & 26.6 & $1.17\times10^9$ & 1.01
\end{tabular}
\end{center}

The close agreement at 30 nm owes something to cancellation. In (\ref{eq:corr}) the first correction is $-0.084$ and the second-order terms add $+0.060$. At 10 nm, where $k_Fd<1$, the expansion has no claim to hold.

The lifetime ratio from the full integrals is 28, as is $(2k_Fd)^2$. Integrating $|V|^2$ gives $\delta V=0.20$ meV, or $0.13\,E_F$, and a phase of 0.17 rad. With the thickness and exchange factors of part (f) these become $0.16\,E_F$ and 0.21 rad, and a partial-wave solution for one such ion differs from the golden-rule transport rate by about 5\%. Linear screening and weak scattering are reasonable for the remote sheet.

\section*{(f) What the model leaves out}

\textit{Estimate the main neglected effects for the same numbers. How far can the setback be increased?}

\medskip
\textbf{Solution.} \textit{Thickness and exchange.} Let $\rho(z)$ be the normalized electron density across the well, with $z$ measured from the edge nearer the ions and $w$ the width. Averaging over $\rho$ multiplies $e^{-qd}$ by $\int\rho\,e^{-q(z-w/2)}dz$ and $q_s$ by $\iint\rho(z)\rho(z')e^{-q|z-z'|}dz\,dz'$. I take $\rho$ from a self-consistent Hartree calculation on a grid, with hard walls and normal mass $0.92\,m_0$. The electrons are pulled to a mean depth of 4.2 nm, nearer the ions than the centre, and their spread weakens the screening. The mobility falls from $1.18$ to $0.88\times10^6\ \mathrm{cm^2/Vs}$.

Exchange keeps electrons apart and also weakens the screening. The Hubbard approximation multiplies $q_s$ by $1-q/(g\sqrt{q^2+k_F^2})$ and, acting alone, gives $0.93\times10^6$. Both effects together give $0.68\times10^6\ \mathrm{cm^2/Vs}$, 42\% below the thin-layer integral. The layer is fairly strongly interacting, with $r_s=q_s/(g\sqrt{\pi n})=3.4$, and the Hubbard form is only one choice of local-field factor. Scaling it by $2/\pi$, to match the exchange compressibility, gives $0.75\times10^6$, and a self-consistent (STLS) factor that includes correlation, taken from the zero-thickness layer, gives $0.46\times10^6$, that is 36\% and 61\% below. Solving for the STLS factor with the thickness-softened interaction gives $0.54\times10^6$ (54\% below). The Hubbard values also depend on the hard walls: barriers of 180 meV move the mean depth to 3.9 nm, the thickness-only mobility to $0.83\times10^6$, the combined one to $0.65\times10^6$ (45\% below) and the lowest level from 17 to 15 meV. All these factors tend to one as $q\to0$, so within this description they leave the leading law (\ref{eq:mu}) intact. At 30 nm, however, the local exponent is 3.6, not 3. The sign follows from the first correction. Expanding the factors to first order in $q$ and using $\langle q\rangle=3/(2d)$ gives a rate proportional to $d^{-3}(1+\lambda/d)$ with
\begin{equation}
\lambda=3\Big[\frac w2-\langle z\rangle+\langle|z-z'|\rangle+\frac1{gk_F}-\frac1{q_s}\Big].
\end{equation}
This is positive, since $\langle z\rangle<w/2$ and $1/(gk_F)=2.8$ nm exceeds $1/q_s=0.8$ nm. The extra scattering fades as $d$ grows, which makes the mobility rise faster than the cube. Here $\lambda\approx14.5$ nm, so this term alone gives an exponent $3+\lambda/(d+\lambda)\approx3.3$ at 30 nm; the rest comes from higher orders.

\textit{Background ions.} Let $N_B$ ions per volume fill the material on both sides. Since $\int e^{-2q|z|}dz=1/q$, the product $N_ie^{-2qd}$ in the rate is replaced by $N_B/q$. For $N_B=10^{14}\ \mathrm{cm^{-3}}$ these ions alone give $1.1\times10^7\ \mathrm{cm^2/Vs}$ in the thin-layer model. They match the sheet at $d=62$ nm; beyond that setback, at fixed $n$, they are the stronger limit. At $d=30$ nm, $9\times10^{14}\ \mathrm{cm^{-3}}$ would match the sheet and halve the mobility. These are thin-layer values. Thickness and exchange affect the background more strongly than the sheet: with both included, $10^{14}\ \mathrm{cm^{-3}}$ gives $4.8\times10^6\ \mathrm{cm^2/Vs}$, the crossover moves to about 53 nm and the matching density to about $7\times10^{14}\ \mathrm{cm^{-3}}$. All background values, here and below, are golden-rule estimates of rough size only. Ions inside the well scatter strongly, with first-order phase shifts of 0.6 to 0.9 rad. A partial-wave solution in the same linearly screened potential gives about $3\times10^6$ for donors and several times more than the golden-rule value for acceptors, and linear screening is itself doubtful for such ions.

\textit{Temperature.} Averaging $E\,\tau(E)$ over the thermal width of the Fermi edge, with the screening held fixed, changes the sheet-limited $\mu$ by 0.2\% at 0.3 K, and letting the screening depend on temperature hardly alters this. Background ions scatter near $q=2k_F$, where heating weakens the screening; their thin-layer mobility falls by about 2\% at 0.3 K and 12\% at 1.5 K. For acoustic phonons, take one longitudinal mode with deformation potential $\Xi=9$ eV, sound speed $s=9000$ m/s and mass density $\rho_m=2330\ \mathrm{kg/m^3}$. When $k_BT\gg\hbar\omega$ there are $k_BT/\hbar\omega$ phonons per mode, and absorption and emission together give a squared matrix element $\Xi^2k_BT/(\rho_ms^2)$ per volume, independent of wavevector. The golden rule then yields
\begin{equation}
\frac1{\tau_{ph}}=\frac{m\,\Xi^2k_BT}{\hbar^3\rho_ms^2}\int\rho^2\,dz .
\end{equation}
At 0.3 K this gives $8.9\times10^6\ \mathrm{cm^2/Vs}$, which is only a lower bound on the mobility set by this mode. The thermal energy, 0.026 meV, is far below the energy $2\hbar sk_F\approx1$ meV of a phonon that can reverse an electron's motion. Such phonons are then nearly absent, and their emission is blocked by the filled electron states. Screening, which is left out, would reduce this scattering further. At 300 K the same formula gives about $9\times10^3\ \mathrm{cm^2/Vs}$, even without optical and intervalley phonons. This is an overestimate, since the subband gap of 12 meV is below $k_BT=26$ meV and only about half the electrons remain in the lowest subband; scattering among the higher subbands brings the value to roughly $4\times10^3\ \mathrm{cm^2/Vs}$. The cubic law therefore concerns cryogenic operation.

\textit{Band offset.} The field in the spacer is $eN_i/\varepsilon=0.038$ MV/cm, well below the breakdown field of silicon, roughly 0.3 MV/cm. Over the 25 nm from the sheet to the well edge it lowers the electron energy at the donors by 94 meV. Add the Hartree level (17 meV above the near well edge), the Fermi energy (1.6 meV) and a rough donor depth of 45 meV. Keeping the donors ionized then takes an offset of 157 meV, against a rough available value of 180 meV. The spare 23 meV, at 3.8 meV per nm, allows about 6 nm more setback. At fixed $n$, Gauss's law ties the spacer field to the charge behind the spacer, so a gate on the sheet side alone does not lower this drop; the larger setbacks in the table need a field supplied from behind the well, as by a back gate. A metal electrode near the sheet also screens the ions by image charges, which the model omits: 20 nm above a sheet at $d=100$ nm it would raise the thin-layer mobility about 4.5 times.

If the sheet alone supplies the electrons and the offset limits the drop, then $n=N_i\propto1/d$ for a setback much larger than the well width. Equation (\ref{eq:mu}) gives
\begin{equation}
\mu\propto\frac{n^{3/2}d^3}{n}=n^{1/2}d^3\propto d^{5/2}.
\end{equation}
The cube is thus a statement about fixed densities. This power also refers to the sheet-limited part only. As $n$ falls, background ions scatter more strongly; with $10^{14}\ \mathrm{cm^{-3}}$ of them, and thickness and exchange included, the total mobility has a broad maximum near $d=85$ to 100 nm and then declines. There $n$ is below $10^{11}\ \mathrm{cm^{-2}}$ and $r_s\approx6$, so this position is only indicative.

\textit{Comparison with real layers.} Modulation-doped Si/SiGe layers at low temperature have mobilities of very roughly $10^5$ to $10^6\ \mathrm{cm^2/Vs}$, so the computed value lies near the upper end. Finite thickness and the local-field factor lower the thin-layer value by roughly 35 to 60\% here (42\% with the Hubbard form), and background charge near $10^{15}\ \mathrm{cm^{-3}}$ costs a further factor of about 2.4 in the golden-rule estimate. The choice $n=N_i$ assumes that no electrons are lost to the surface. A drop of 0.5 eV across a 50 nm cap would need $6.6\times10^{11}\ \mathrm{cm^{-2}}$ further ionized donors, and without image screening $\mu$ falls as $1/N_i$ at fixed $n$. Interface roughness and charges at the interfaces are not included and would lower the mobility further; correlated donor positions would raise the sheet-limited part. Increasing the setback is a useful design rule while the remote sheet dominates the scattering and the electron density can be maintained.
